# Thickness response of a laterally clamped AlN film: a program that tests the result

```python
# Result under test: a c-axis AlN film with no lateral strain and a free top
# face has thickness strain per field d33f = e33/C33 (C at constant field).
# Symbols: C stiffness, s compliance, e piezoelectric stress constants,
# d piezoelectric strain constants, axis 3 = film normal = polar axis,
# e31f = e31 - C13*e33/C33 sets the lateral film stress, -e31f*E.
# Other tests: free-crystal constants, and a film on a deformable substrate
# of shear modulus G and Poisson ratio nu, whose surface sinks under the film.
import numpy as np
from scipy.constants import epsilon_0

GPA = 1e9
PM = 1e-12
C33, e33 = 390 * GPA, 1.46                # given values
C11, C12, C13, C44 = 400 * GPA, 140 * GPA, 110 * GPA, 120 * GPA  # rough
e31, e15 = -0.60, -0.40                  # rough
eps_rel = 10.0                           # rough
young_sub, nu = 160 * GPA, 0.22          # rough isotropic wafer
G = young_sub / (2 * (1 + nu))
thickness, voltage, radius = 1000e-9, 10.0, 50e-6
field = voltage / thickness


def matrices(c11, c12, c13, e31_value):
    C = np.zeros((6, 6))
    C[0, 0] = C[1, 1] = c11
    C[0, 1] = C[1, 0] = c12
    C[0, 2] = C[2, 0] = C[1, 2] = C[2, 1] = c13
    C[2, 2] = C33
    C[3, 3] = C[4, 4] = C44
    C[5, 5] = (c11 - c12) / 2
    e = np.zeros((3, 6))
    e[2, :3] = e31_value, e31_value, e33
    e[0, 4] = e[1, 3] = e15
    return C, e


def compliance_route(C, e):
    """Converse, direct, lateral stress per field, and free d and s."""
    s = np.linalg.inv(C)
    d = e @ s
    c = [0, 1, 5]                        # clamped strain components
    s_cc = s[np.ix_(c, c)]
    T_field = np.linalg.solve(s_cc, -d[2, c])
    converse = s[2, c] @ T_field + d[2, 2]
    T_load = np.linalg.solve(s_cc, -s[c, 2])
    direct = d[2, c] @ T_load + d[2, 2]
    return converse, direct, T_field[0], d, s


d33f = e33 / C33
e31f = e31 - C13 * e33 / C33
C, e = matrices(C11, C12, C13, e31)
assert np.linalg.eigvalsh(C).min() > 0
converse, direct, T1_per_field, d, s = compliance_route(C, e)
assert np.isclose(converse, d33f, rtol=1e-10, atol=0)
assert np.isclose(direct, d33f, rtol=1e-10, atol=0)
assert np.isclose(T1_per_field, -e31f, rtol=1e-10, atol=0)

# Closed forms for the free crystal against the matrix inverse
det = (C11 + C12) * C33 - 2 * C13**2
d33_free = ((C11 + C12) * e33 - 2 * C13 * e31) / det
d31_free = (C33 * e31 - C13 * e33) / det
assert np.isclose(d33_free, d[2, 2], rtol=1e-10, atol=0)
assert np.isclose(d31_free, d[2, 0], rtol=1e-10, atol=0)
from_free = d[2, 2] - 2 * d[2, 0] * s[0, 2] / (s[0, 0] + s[0, 1])
assert np.isclose(from_free, d33f, rtol=1e-10, atol=0)

# Lateral constants must not matter in the film, but do in the free crystal
changed = compliance_route(*matrices(1.1 * C11, 0.9 * C12, 1.2 * C13,
                                     1.5 * e31))
assert np.isclose(changed[0], d33f, rtol=1e-10, atol=0)
assert abs(changed[3][2, 2] / d33_free - 1) > 0.02


def film_on_substrate(kt):
    """Finite elements in depth for a field varying as cos(k x).
    Lengths are in film thicknesses, moduli in GPa.
    Returns film thickness change and interface rise, both in m/V."""
    depth = np.expm1(np.linspace(0, np.log1p(20 / kt), 801))
    z = np.concatenate([-depth[::-1], np.linspace(0, 1, 21)[1:]])
    lam = 2 * G * nu / (1 - 2 * nu)
    sub = np.array([[lam + 2 * G, lam, 0], [lam, lam + 2 * G, 0],
                    [0, 0, G]]) / GPA
    film = np.array([[C11, C13, 0], [C13, C33, 0], [0, 0, C44]]) / GPA
    K = np.zeros((2 * len(z), 2 * len(z)))
    load = np.zeros(2 * len(z))
    for i in range(len(z) - 1):
        h = z[i + 1] - z[i]
        B = np.array([[kt / 2, 0, kt / 2, 0],
                      [0, -1 / h, 0, 1 / h],
                      [-1 / h, -kt / 2, 1 / h, -kt / 2]])
        in_film = z[i] + h / 2 > 0
        a = slice(2 * i, 2 * i + 4)
        K[a, a] += h * B.T @ (film if in_film else sub) @ B
        if in_film:
            load[a] += h * B.T @ np.array([e31, e33, 0])
    u = np.zeros(2 * len(z))
    u[2:] = np.linalg.solve(K[2:, 2:], load[2:])   # deep end held fixed
    interface = u[2 * (len(depth) - 1) + 1]
    return (u[-1] - interface) / GPA, interface / GPA


dip = (1 - 2 * nu) * (-e31f) / (2 * G)     # downward motion per volt as kt -> 0


def lateral_correction(kt):
    return C13 / C33 * (1 - nu) * kt * (-e31f) / G / d33f


kt_test = 5e-4
fe_film, fe_interface = film_on_substrate(kt_test)
assert abs(fe_film / d33f - 1) < 2e-3      # finite electrode size remains
assert abs(-fe_interface / dip - 1) < 0.01  # film stiffness, order kt
assert abs((fe_film / d33f - 1) / lateral_correction(kt_test) - 1) < 0.05
kt_example = thickness / radius
fe_film_ex, fe_interface_ex = film_on_substrate(kt_example)


def tilted_film(angle):
    """Clamped-film coefficient with the polar axis tilted from the normal."""
    v = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    C4, e3 = C[v[:, :, None, None], v[None, None]], e[:, v]
    co, si = np.cos(angle), np.sin(angle)
    R = np.array([[co, 0, si], [0, 1, 0], [-si, 0, co]])
    C4 = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C4, optimize=True)
    e3 = np.einsum('ai,bj,ck,ijk->abc', R, R, R, e3, optimize=True)
    pairs = [(2, 2), (1, 2), (0, 2)]      # strains left free
    Cf = np.array([[C4[p + q] for q in pairs] for p in pairs])
    ef = np.array([e3[(2,) + p] for p in pairs])
    return np.linalg.solve(Cf, ef)[0]


assert np.isclose(tilted_film(0), d33f, rtol=1e-10, atol=0)
assert np.isclose(tilted_film(np.pi), -d33f, rtol=1e-10, atol=0)
tilt_deg = 3.0
d_tilt = tilted_film(np.radians(tilt_deg))

# Sizes of other neglected effects, from rough typical inputs
breakdown = 4e8                           # V/m
density, frequency = 3260.0, 1e6          # kg/m^3, Hz
stiffness_slope, warming = -50e-6, 200.0  # 1/K, K
attraction = eps_rel * epsilon_0 * field**2 / 2
phase = 2 * np.pi * frequency * thickness / np.sqrt(C33 / density)
warm_change = 1 / (1 + stiffness_slope * warming) - 1


def show(label, value, unit, fmt='.3f'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


show('e33 (given)', e33, 'C/m^2', '.2f')
show('C33 (given)', C33 / GPA, 'GPa', '.0f')
show('C11 (rough)', C11 / GPA, 'GPa', '.0f')
show('C12 (rough)', C12 / GPA, 'GPa', '.0f')
show('C13 (rough)', C13 / GPA, 'GPa', '.0f')
show('C44 (rough)', C44 / GPA, 'GPa', '.0f')
show('e31 (rough)', e31, 'C/m^2', '.2f')
show('e15 (rough)', e15, 'C/m^2', '.2f')
show('film thickness', thickness * 1e9, 'nm', '.0f')
show('voltage', voltage, 'V', '.0f')
show('field', field / 1e8, 'MV/cm', '.2f')
show('clamped film d33f = e33/C33', d33f / PM, 'pm/V')
show('d33f from compliance matrices', converse / PM, 'pm/V')
show('direct coefficient D3/T3', direct / PM, 'pC/N')
show('thickness strain', d33f * field * 1e6, 'ppm', '.2f')
show('film thickness change', d33f * voltage / PM, 'pm', '.2f')
show('e31f', e31f, 'C/m^2')
show('lateral film stress', -e31f * field / 1e6, 'MPa', '.2f')
show('free-crystal d33', d33_free / PM, 'pm/V')
show('free-crystal d31', d31_free / PM, 'pm/V')
show('ratio d33f / free d33', d33f / d33_free, '')
show('free d33 after changing lateral constants',
     changed[3][2, 2] / PM, 'pm/V')
show('film d33f after the same change', changed[0] / PM, 'pm/V')
show('wafer Young modulus (rough)', young_sub / GPA, 'GPa', '.0f')
show('wafer Poisson ratio (rough)', nu, '', '.2f')
show('wafer shear modulus', G / GPA, 'GPa', '.1f')
show('substrate dip per volt, thin-film limit', dip / PM, 'pm/V')
show('top-surface motion per volt, thin-film limit', (d33f - dip) / PM, 'pm/V')
show('finite-element test, k times thickness', kt_test, '', '.4f')
show('finite-element film expansion', fe_film / PM, 'pm/V')
show('finite-element substrate dip', -fe_interface / PM, 'pm/V')
show('electrode radius a', radius * 1e6, 'um', '.0f')
show('film expansion at k = 1/a, finite elements', fe_film_ex / PM, 'pm/V')
show('substrate dip at k = 1/a, finite elements',
     -fe_interface_ex / PM, 'pm/V')
show('lateral-strain correction at k = 1/a, formula',
     100 * lateral_correction(kt_example), '%', '.2f')
show('c-axis tilt', tilt_deg, 'degrees', '.0f')
show('d33f change from tilt', 100 * (d_tilt / d33f - 1), '%', '.2f')
show('relative permittivity (rough)', eps_rel, '', '.0f')
show('electrode attraction / piezoelectric stress',
     100 * attraction / (e33 * field), '%', '.3f')
show('breakdown field (rough)', breakdown / 1e8, 'MV/cm', '.0f')
show('field / breakdown field', 100 * field / breakdown, '%', '.1f')
show('density (rough)', density, 'kg/m^3', '.0f')
show('drive frequency', frequency / 1e6, 'MHz', '.0f')
show('inertia, order of relative effect', phase**2, '', '.1e')
show('stiffness slope (rough)', stiffness_slope * 1e6, 'ppm/K', '.0f')
show('warming', warming, 'K', '.0f')
show('d33f change from warmer stiffness', 100 * warm_change, '%', '.2f')
print('all good')
```

It prints:

```
e33 (given): 1.46 C/m^2
C33 (given): 390 GPa
C11 (rough): 400 GPa
C12 (rough): 140 GPa
C13 (rough): 110 GPa
C44 (rough): 120 GPa
e31 (rough): -0.60 C/m^2
e15 (rough): -0.40 C/m^2
film thickness: 1000 nm
voltage: 10 V
field: 0.10 MV/cm
clamped film d33f = e33/C33: 3.744 pm/V
d33f from compliance matrices: 3.744 pm/V
direct coefficient D3/T3: 3.744 pC/N
thickness strain: 37.44 ppm
film thickness change: 37.44 pm
e31f: -1.012 C/m^2
lateral film stress: 10.12 MPa
free-crystal d33: 4.938 pm/V
free-crystal d31: -2.117 pm/V
ratio d33f / free d33: 0.758
free d33 after changing lateral constants: 5.724 pm/V
film d33f after the same change: 3.744 pm/V
wafer Young modulus (rough): 160 GPa
wafer Poisson ratio (rough): 0.22
wafer shear modulus: 65.6 GPa
substrate dip per volt, thin-film limit: 4.320 pm/V
top-surface motion per volt, thin-film limit: -0.577 pm/V
finite-element test, k times thickness: 0.0005
finite-element film expansion: 3.745 pm/V
finite-element substrate dip: 4.314 pm/V
electrode radius a: 50 um
film expansion at k = 1/a, finite elements: 3.806 pm/V
substrate dip at k = 1/a, finite elements: 4.079 pm/V
lateral-strain correction at k = 1/a, formula: 1.81 %
c-axis tilt: 3 degrees
d33f change from tilt: -0.76 %
relative permittivity (rough): 10
electrode attraction / piezoelectric stress: 0.030 %
breakdown field (rough): 4 MV/cm
field / breakdown field: 2.5 %
density (rough): 3260 kg/m^3
drive frequency: 1 MHz
inertia, order of relative effect: 3.3e-07
stiffness slope (rough): -50 ppm/K
warming: 200 K
d33f change from warmer stiffness: 1.01 %
all good
```
